Vacuum decay in a constant electric field at one loop

Vacuum decay in a constant electric field

Take a region of volume 1 μm³ and fill it for 10 fs with a uniform electric field of 6.6×10¹⁶ V/m. At one loop, the probability that the electron-positron vacuum in this region is no longer the vacuum at the end is 1.4×10⁻⁶. Double the field to 1.3×10¹⁷ V/m, and the probability that the vacuum survives is exp(−2.5×10⁸). A factor of 2 in the field has changed the decay exponent by a factor of 1.8×10¹⁴. A term proportional to Eᵏ changes by 2ᵏ, so no low order of perturbation theory in the field can do this. At the other end, in a field of 6.6×10¹⁸ V/m, the decay exponent for electrons is 1.18 times the mean number of pairs created, while for a spinless particle of the same mass and charge it is 0.89 times that number. Both facts follow from the poles of one integrand: the position of the first pole explains the steep rise, and the signs of the residues at the later poles explain why the ratio lies above 1 in one case and below 1 in the other.

1. Setting and result

Units are ħ = c = 1 with Heaviside-Lorentz fields, and the metric is (+,−,−,−). The electric field is classical, constant and uniform, of strength E > 0 along z, with no magnetic field. The quantized field has mass m and charge e > 0; the results are even in the charge, so they hold for electrons. Only the coupling to the classical field is kept: photon exchange between the charges and the reaction of the created charges on the field are dropped. This is the one-loop approximation.

The amplitude for the vacuum to remain the vacuum over a volume V and a time T defines the effective action Γ and the effective Lagrangian density L:

⟨0 out|0 in⟩ = exp(iΓ),  Γ = V T L.  (1)

The probability of no pair is the squared modulus,

P₀ = exp(−2 Im Γ) = exp(−2 Im L · V T).  (2)

The only dimensionless parameter is

κ = m²/(eE).  (3)

For a Dirac field (sp) and a complex scalar field (sc) the result is

2 Im L_sp = (eE)²/(4π³) Σ_{n≥1} e^(−nπκ)/n²,  (4)

2 Im L_sc = (eE)²/(8π³) Σ_{n≥1} (−1)^(n+1) e^(−nπκ)/n².  (5)

With the dilogarithm Li₂(z) = Σ zⁿ/n² the sums are Li₂(e^(−πκ)) and −Li₂(−e^(−πκ)). The scalar result differs from the spinor one in two ways, the alternating sign and a prefactor half as large. By (2), 2 Im L is the decay rate of P₀ per unit volume. It is not the mean number of pairs per unit volume and time, which subsection 8 shows to be the n = 1 term alone.

2. The effective action as a determinant

The kinetic momentum operator is Π^μ = i∂^μ − eA^μ. For the scalar field the action is S = ∫d⁴x φ*(Π² − m²)φ after an integration by parts, with Π² = Π^μΠ_μ. Expand φ in eigenfunctions of the Hermitian operator m² − Π², with eigenvalues a_k and complex coefficients z_k. The path integral for (1) factorizes into integrals ∫d²z exp(−i a|z|²). These converge when a is given a small negative imaginary part, and then

∫d²z exp(−i(a − i0)|z|²) = π∫₀^∞ dρ exp(−i(a − i0)ρ) = π/[i(a − i0)].

The product of these factors is exp(iΓ) up to a constant that does not depend on the field. Taking the logarithm, iΓ = −Σ ln(a_k − i0), or

Γ_sc = i Tr ln(m² − Π² − i0).  (6)

The shift m² → m² − i0 is the Feynman prescription, which makes the path integral the amplitude between the initial and final vacuum. It will decide the sign of Im L.

For the Dirac field S = ∫d⁴x ψ̄(γ·Π − m)ψ. An integral over a pair of Grassmann variables gives ∫dη̄ dη exp(i d η̄η) ∝ d, so each eigenvalue appears in the numerator, exp(iΓ) ∝ det(γ·Π − m), and

Γ_sp = −i Tr ln(γ·Π − m).  (7)

The matrix γ₅ = iγ⁰γ¹γ²γ³ squares to 1 and anticommutes with every γ^μ, so γ₅(γ·Π − m)γ₅ = −γ·Π − m. A similarity transformation leaves the determinant unchanged, hence det(γ·Π − m) = det(−γ·Π − m). The product of the two operators is (γ·Π − m)(−γ·Π − m) = m² − (γ·Π)², and each determinant is the square root of the determinant of this product, the branch being fixed by continuity from E = 0. With the Feynman prescription for the mass,

Γ_sp = −(i/2) Tr ln(m² − (γ·Π)² − i0).  (8)

For fermions the i0 does not come from the convergence of an integral. It is the statement that positive-energy states propagate forward in time, and subsection 8 confirms it by a calculation in which no i0 occurs.

Choose the gauge A³ = −Et with the other components zero, so that E_z = −∂_t A³ = E. The components are Π⁰ = i∂_t, Π¹ = p_x, Π² = p_y (here the superscript is an index) and

Π³ = p_z + eEt,  [Π⁰, Π³] = i eE,  (9)

where p = −i∇. All other pairs of components commute. Write γ·Π = γ⁰Π⁰ − γ¹Π¹ − γ²p_y − γ³Π³ and square it. The diagonal terms use (γ⁰)² = 1 and (γ^j)² = −1 and give (Π⁰)² − p_x² − p_y² − (Π³)², the operator Π² of (6). A cross term between two commuting components carries the anticommutator of two different γ matrices, which vanishes. The remaining cross term is

−γ⁰γ³Π⁰Π³ − γ³γ⁰Π³Π⁰ = −γ⁰γ³[Π⁰, Π³] = −i eE γ⁰γ³,

so that

(γ·Π)² = Π² − i eE γ⁰γ³.  (10)

The matrix γ⁰γ³ has square γ⁰γ³γ⁰γ³ = −(γ⁰)²(γ³)² = +1 and zero trace, so its eigenvalues are +1, +1, −1, −1. It acts on spinor indices only and commutes with Π². For real or complex τ,

tr exp[iτ(−i eE γ⁰γ³)] = tr exp(eEτ γ⁰γ³) = 2e^(eEτ) + 2e^(−eEτ) = 4 cosh(eEτ).  (11)

3. Proper time

For real a and b > 0,

∫₀^∞ (dτ/τ) [e^(−i(a−i0)τ) − e^(−i(b−i0)τ)] = ln[b/(a − i0)].  (12)

Both sides vanish at a = b. The derivative of the left side with respect to a is −i∫₀^∞ dτ e^(−i(a−i0)τ) = −1/(a − i0), which is the derivative of the right side. For a, b > 0 the right side is real. For a < 0 it has the imaginary part +π, because ln(a − i0) = ln|a| − iπ.

Equation (12) says that ln(a − i0) = −∫(dτ/τ)e^(−iaτ) plus a term independent of a. It applies directly to the real eigenvalues in (6). The operator in (8) is, by (10), m² − Π² + δ with δ = i eE γ⁰γ³ anti-Hermitian, so its eigenvalues are a ± i eE, and for the upper sign the integral (12) does not converge. There the logarithm is expanded in powers of δ, which commutes with Π². The term of order k is δᵏ/k! times the k-th derivative of (12) with respect to the real eigenvalue a, and this puts (−iδτ)ᵏ/k! under the integral. These powers sum to exp(−iδτ) = exp(eEτ γ⁰γ³), the matrix of (11). The resummation is formal: the trace is to be taken before the τ integral, the factor 1/sinh(eEτ) found in subsection 4 then compensates the growth of cosh(eEτ), and subsection 8 confirms the resulting imaginary part independently. With field-independent terms dropped, this gives

Γ_sc = −i ∫₀^∞ (dτ/τ) e^(−im²τ) Tr e^(iτΠ²),  (13)

Γ_sp = +(i/2) ∫₀^∞ (dτ/τ) e^(−im²τ) · 4cosh(eEτ) · Tr e^(iτΠ²),  (14)

where (10) and (11) were used in (14), and Tr now runs over functions of space-time only. The spinor integrand is the scalar one multiplied by −2cosh(eEτ): −1 from the Grassmann integral, 1/2 from squaring the operator, and 4cosh(eEτ) from the spin trace. The variable τ, of dimension mass⁻², is the proper-time parameter.

4. The trace in a constant field

The operator Π² is a sum of a transverse part −p_x² − p_y² and a longitudinal part −∂_t² − (p_z + eEt)², which commute and act on different variables, so the trace factorizes.

The Fresnel integral needed throughout is, for c > 0,

∫_{−∞}^{∞} dw e^(∓icw²) = e^(∓iπ/4) √(π/c),  (15)

obtained by turning the path to w = r e^(∓iπ/4), on which the integrand is e^(−cr²); the integrand decays in the sectors swept. The transverse trace per unit area is then

∫d²p/(2π)² e^(−iτp²) = (e^(−iπ/4))² (π/τ)/(4π²) = 1/(4πiτ).  (16)

In the longitudinal part p_z is conserved. At fixed p_z put u = t + p_z/(eE) and ω = eE. The operator becomes

h = −∂_u² − ω²u²,  (17)

an oscillator with the sign of its potential reversed. The trace over functions of t and z, with L_z the length of the box, is L_z∫dt∫(dp_z/2π) K(u,u), where K(u,v) = ⟨u|e^(iτh)|v⟩. At fixed t the substitution dp_z = eE du turns the momentum integral into an integral over u whose value does not depend on t, and the integral over t gives T:

longitudinal trace = L_z T (eE/2π) ∫du K(u,u).  (18)

The kernel is fixed by ∂_τK = ihK and K → δ(u − v) as τ → 0⁺. With S = sinh 2ωτ and C = cosh 2ωτ it is the Mehler kernel for imaginary frequency,

K(u,v) = e^(iπ/4) √(ω/(2πS)) exp{−iω[(u² + v²)C − 2uv]/(2S)}.  (19)

To verify it, write K = e^A. Then ∂_uA = −iω(uC − v)/S and ∂_u²A = −iωC/S, so

hK/K = −∂_u²A − (∂_uA)² − ω²u² = iωC/S + ω²[(uC − v)² − u²S²]/S² = iωC/S + ω²[u² + v² − 2uvC]/S²,

where C² − S² = 1 was used. Therefore ihK/K = −ωC/S + iω²[u² + v² − 2uvC]/S². On the other side, ∂_τS = 2ωC and ∂_τC = 2ωS give ∂_τ(C/S) = −2ω/S² and ∂_τ(1/S) = −2ωC/S². The prefactor contributes ∂_τ(−½ ln S) = −ωC/S, and the exponent contributes

−(iω/2)[−2ω(u² + v²)/S² + 4ωuvC/S²] = iω²[u² + v² − 2uvC]/S².

The two sides agree. As τ → 0⁺, S → 2ωτ and C → 1, so K → e^(iπ/4)(4πτ)^(−1/2) exp[−i(u − v)²/(4τ)]. By (15) with c = 1/(4τ) its integral over u is e^(iπ/4)(4πτ)^(−1/2) e^(−iπ/4)(4πτ)^(1/2) = 1, and it oscillates ever faster away from u = v, so it tends to the delta function.

On the diagonal the exponent is −iωu²(C − 1)/S = −iωu² tanh ωτ, because C − 1 = 2sinh²ωτ and S = 2 sinh ωτ cosh ωτ. Equation (15) with c = ω tanh ωτ supplies a phase e^(−iπ/4) that cancels the phase in (19):

∫du K(u,u) = √(ω/(2πS)) √(π/(ω tanh ωτ)) = 1/√(2S tanh ωτ) = 1/(2 sinh ωτ).  (20)

The last step uses 2S tanh ωτ = 4 sinh²ωτ. The program printed after this text tests (20) without using the kernel: it diagonalizes h in a basis of 2000 oscillator states, takes the trace of e^(iτh) with a damping factor on high states and extrapolates the damping to zero. At ωτ = 0.4 and 0.6 it finds 1.21728 and 0.78536, equal to 1/(2 sinh ωτ) within the asserted relative tolerance of 2×10⁻⁵.

Combining (16), (18) and (20),

Tr e^(iτΠ²) = V T · 1/(4πiτ) · eE/(4π sinh eEτ) = V T · 1/(16π² i τ²) · eEτ/sinh(eEτ).  (21)

For E → 0 the longitudinal factor becomes 1/(4πτ), which is what (15) gives directly for ∫dp⁰dp_z/(2π)² exp[iτ((p⁰)² − p_z²)], where the two phases also cancel. Inserting (21) in (13), with −i · (1/i) = −1, and multiplying by −2cosh(eEτ) for the spinor,

L_sc = −1/(16π²) ∫₀^∞ (dτ/τ³) e^(−im²τ) eEτ/sinh(eEτ),  (22)

L_sp = +1/(8π²) ∫₀^∞ (dτ/τ³) e^(−im²τ) eEτ coth(eEτ).  (23)

5. Subtractions

Both integrals diverge at τ = 0. With x = eEτ the expansions are

x coth x = 1 + x²/3 − x⁴/45 + …,  x/sinh x = 1 − x²/6 + 7x⁴/360 − ….  (24)

The term 1 does not depend on the field. It is removed by the normalization ⟨0 out|0 in⟩ = 1 at E = 0. The x² term gives a logarithmic divergence proportional to E², and since the aim is an imaginary part, it matters that this term be shown real. Regulate in the Pauli-Villars manner, subtracting the same expression with a large mass M in place of m. The x² term of (23) becomes, by (12) with a = m² and b = M²,

(eE)²/(24π²) ∫₀^∞ (dτ/τ)[e^(−im²τ) − e^(−iM²τ)] = (E²/2) · (e²/12π²) ln(M²/m²),  (25)

and that of (22) becomes (E²/2)(e²/48π²) ln(M²/m²). Both are real multiples of the Maxwell Lagrangian E²/2. They are absorbed by rescaling the field and the charge in opposite senses, which leaves the product eE unchanged, so e and E may be read as the renormalized quantities. The rest of the regulator contribution is of order (eE)⁴/M⁴, as subsection 9 shows, and vanishes as M → ∞. A sharp lower cutoff on real τ would not do: the single integral ∫(dτ/τ)e^(−im²τ) has the imaginary part −∫₀^∞ dτ sin(m²τ)/τ = −π/2 for any mass, which would give Im L a spurious term proportional to E². In (25) this constant cancels between the two masses.

Changing the variable to x, with dτ/τ³ = (eE)² dx/x³ and m²τ = κx, the renormalized Lagrangians are

L_sp = +(eE)²/(8π²) ∫₀^∞ dx e^(−iκx) [x coth x − 1 − x²/3]/x³,  (26)

L_sc = −(eE)²/(16π²) ∫₀^∞ dx e^(−iκx) [x/sinh x − 1 + x²/6]/x³.  (27)

The integrands vanish linearly at x = 0, have no singularity on the positive real axis, and fall as 1/x times an oscillating factor at large x, so the integrals converge for κ > 0 without any further prescription. They define L completely, including its imaginary part. That part is hidden in (26) and (27), where it is the remainder of a long cancellation in ∫ sin(κx)(…)dx, and turning the contour exposes it.

6. Rotation of the contour

The functions coth x and 1/sinh x have poles only at the zeros of sinh x, which are x = inπ with integer n. The point x = 0 is regular after the subtractions. In the lower half plane, x = R e^(−iθ) with 0 < θ < π, the exponential has modulus e^(−κR sin θ) and decays. In the upper half plane it grows. The direction of rotation is therefore fixed by the sign of the exponent in (12), that is, by the i0: the contour can be turned only clockwise, through the fourth quadrant, whose interior contains no pole.

The arc at infinity must vanish. Take radii R = (N + ½)π, which pass midway between poles. With x = α − iβ,

|coth x|² = (cosh 2α + cos 2β)/(cosh 2α − cos 2β),  |1/sinh x|² = 2/(cosh 2α − cos 2β).

For α ≥ 1 both are bounded by their values with cos 2β = 1 and α = 1. For 0 ≤ α < 1 on such an arc, β = √(R² − α²) differs from (N + ½)π by less than 1/R, so cos 2β is close to −1 and both are again bounded. The brackets divided by x³ are then bounded by c/R for a constant c, the slowest term being the subtracted x² term. Using sin θ ≥ 2θ/π on the quarter circle,

|arc| ≤ ∫₀^(π/2) R dθ (c/R) e^(−2κRθ/π) ≤ cπ/(2κR) → 0.

The contour may thus be laid along any ray in the open fourth quadrant, and in the limit along the negative imaginary axis, passing each pole on the side of positive Re x.

Put x = −iy, so y = ix. A point x = r e^(−iθ) maps to y = r e^(i(π/2 − θ)): the original contour is the positive imaginary y axis, it turns down through the first quadrant, and it arrives at the positive real y axis from above. The poles are at y = nπ, and the contour passes above them. The pieces of the integrand transform as follows. From sinh(−iy) = −i sin y and cosh(−iy) = cos y, x coth x = y cot y and x/sinh x = y/sin y. Further x² = −y², e^(−iκx) = e^(−κy), and dx/x³ = −i dy/(i y³) = −dy/y³, since (−i)³ = i. Hence

L_sp = −(eE)²/(8π²) ∫₀^∞ dy e^(−κy) [y cot y − 1 + y²/3]/y³,  (28)

L_sc = +(eE)²/(16π²) ∫₀^∞ dy e^(−κy) [y/sin y − 1 − y²/6]/y³,  (29)

both on the path y + i0. These are the Euler-Heisenberg Lagrangian for a pure electric field and its scalar counterpart, with y = eEs and s = iτ the Euclidean proper time.

7. The poles

Near y = nπ, sin y = cos(nπ)(y − nπ) + … with cos nπ = (−1)ⁿ. Therefore

cot y ≈ 1/(y − nπ),  1/sin y ≈ (−1)ⁿ/(y − nπ).  (30)

The subtracted polynomials divided by y³ are regular there. The remaining factors, y · e^(−κy)/y³, are evaluated at the pole, so the residues of the integrands of (28) and (29) are

R_n(sp) = e^(−nπκ)/(nπ)²,  R_n(sc) = (−1)ⁿ e^(−nπκ)/(nπ)².  (31)

Deform the path into segments of the real axis joined by small half circles above the poles. On the segments the integrand is real, and their sum tends to the principal value, which is real. On the half circle y = nπ + ρe^(iφ), with φ running from π to 0,

∫ R_n dy/(y − nπ) = R_n ∫_π^0 i dφ = −iπ R_n,  (32)

and the regular part of the integrand contributes nothing as ρ → 0. The imaginary part of each integral is −πΣR_n. For the spinor the prefactor in (28) is negative:

Im L_sp = [−(eE)²/(8π²)] · (−π) Σ e^(−nπκ)/(n²π²) = (eE)²/(8π³) Σ e^(−nπκ)/n².  (33)

For the scalar the prefactor in (29) is positive:

Im L_sc = [(eE)²/(16π²)] · (−π) Σ (−1)ⁿ e^(−nπκ)/(n²π²) = (eE)²/(16π³) Σ (−1)^(n+1) e^(−nπκ)/n².  (34)

Multiplying by 2 gives (4) and (5).

Both results are positive, the scalar one because its terms alternate and decrease from a positive first term, so P₀ < 1. Two choices could have spoiled this. The integrands of (28) and (29) are real on the real axis, so a path below the poles gives the complex conjugate value, Im L < 0 and P₀ > 1. The side of the poles is not a matter of convention, and it was fixed above by the i0 in (6) and (8). Second, the overall signs of (28) and (29) are opposite because of statistics, and the first residues in (31) are also opposite. A Dirac field integrated with commuting variables, or a scalar with Grassmann variables, would have Γ reversed in sign and again P₀ > 1.

The alternation itself has a simple origin. The orbital trace (21) contributes 1/sin y to both cases, with residue (−1)ⁿ. For the spinor the matrix in (11) at the pole, eEτ = −inπ, is exp(−inπγ⁰γ³) = (−1)ⁿ times the unit matrix, since the eigenvalues of γ⁰γ³ are ±1, and this cancels the orbital sign. The factor 2 between the first terms of (4) and (5) is the product of 4 and 1/2 in (14), the number of spin states.

The positions of the poles also have a classical reading. At τ = −is the operator (17) generates the motion of an ordinary oscillator, since sinh 2ωτ in (19) becomes −i sin 2ωs, with period π/(eE) in s. The poles s = nπ/(eE) lie at whole numbers of periods, where every orbit closes and the Gaussian in the trace (20) becomes flat. In the plane of z and imaginary time these orbits are circles: the solution u = R sinh 2ωτ goes with dz/dτ = ±2Π³ = ±2ωu, hence z = ±R cosh 2ωτ about a suitable origin, and at τ = −is this reads iu = R sin 2ωs, z = ±R cos 2ωs. A circle of radius R run n times has the Euclidean action n(2πR m − eE πR²), length times mass minus the flux of the field through the loop. This is stationary at R = m/(eE), where it equals nπm²/(eE) = nπκ, the exponent in (31). The diameter 2m/(eE) is the separation over which the field does the work 2m on a pair.

The program evaluates (26) and (27) by quadrature on the real x axis, where no pole is met, and asserts agreement of 2 Im L with the series (4) and (5) to a relative 10⁻⁷ at κ = 0.05, 0.2, 1 and 3. At κ = 1, in units of (eE)², both routes give 3.522671×10⁻⁴ for the spinor and 1.723676×10⁻⁴ for the scalar. It also asserts that a tilted ray in the fourth quadrant of x reproduces the real-axis value, that the mirror ray on the other side of the poles gives the complex conjugate, and that circle integrals around the first three poles give the residues (31).

The one-loop decay rates (4) and (5) now follow from the poles of the proper-time integrals, whose residues all have the same sign for the spinor and alternate for the scalar. It remains to rederive them from the field modes and relate them to the mean number of pairs, then to treat weak and strong fields, a numerical example and the limits of validity.
